\section*{Why three-level pumped charge stops changing at long intermediate holds}

\section*{The question}

The gate of an n-channel silicon transistor is pulsed between three levels. The high level inverts the surface and fills the interface traps with electrons. The intermediate level is held for a time $t$, during which traps can return electrons to the conduction band. The low level accumulates holes, which recombine with the electrons still trapped. The number of recombined electrons per cycle and per area is the pumped number $N(t)$.

A longer hold gives the traps more time to emit, so $N$ falls. A trap that can only emit must eventually empty, and deeper traps merely take longer. Why, then, does $N$ level off while many traps are still full?

\section*{What the pumped charge counts}

The algebra uses atomic units, so the elementary charge is one and $N$ is also the magnitude of the pumped charge per area. Let $\theta=k_{\rm B}T$, and measure energies from midgap. The traps are single-electron levels of uniform density $D$ per energy and area; any degeneracy factor is absorbed in the level energy $E$. Source, drain and body are grounded together, and the carriers are assumed to share one Fermi level. With nondegenerate carriers, the surface densities during the hold are
\begin{equation}
n=n_i e^{E_F/\theta},\qquad p=n_i e^{-E_F/\theta},\qquad np=n_i^2 ,
\end{equation}
where $E_F$ is the Fermi level at the surface, relative to midgap there. The intermediate gate voltage sets it through the band bending.

In a periodic cycle each trap ends with the occupation it started with. Its net gain of electrons from the conduction band therefore equals its net capture of holes, and either count gives the pumped charge.

Let $f(E,t)$ be the occupation at the end of the hold, and $f_a(E)$ the occupation left after accumulation, which is small except within a few $\theta$ of the valence-band edge. On the next rising edge, some traps emit holes before channel electrons reach them. They are then filled from the valence band, by a number $h(E)$ per trap. These electrons did not come from the channel and must be subtracted. If hole exchange during the hold is negligible, and the edge from the intermediate to the low level is fast enough to lose no electrons,
\begin{equation}
N(t)=D\int_{E_v}^{E_c} f(E,t)\,dE-D\int_{E_v}^{E_c}(f_a+h)\,dE .
\label{count}
\end{equation}
The second integral does not depend on the hold. Writing it as $E_{\rm low}-E_v$ defines an energy $E_{\rm low}$, the effective lower limit of the traps that are counted. Everything that changes with $t$ is in $f$.

\section*{Why emission brings recapture with it}

An empty trap captures electrons at the rate $c_n n$, where $c_n$ is the capture coefficient, taken here to be the same for all traps. A full trap emits at some rate $e_n$. In equilibrium the two flows between trap and conduction band must cancel, and the occupation is the Fermi function:
\begin{equation}
e_n f_{\rm eq}=c_n n(1-f_{\rm eq}),\qquad
f_{\rm eq}=\frac{1}{1+e^{(E-E_F)/\theta}} .
\end{equation}
Since $(1-f_{\rm eq})/f_{\rm eq}=e^{(E-E_F)/\theta}$,
\begin{equation}
e_n=c_n n\,e^{(E-E_F)/\theta}=c_n n_1,\qquad n_1=n_i e^{E/\theta}.
\end{equation}
The Fermi level has dropped out: emission depends on the trap and the temperature. The same rate is therefore used while the traps are out of equilibrium, provided the band electrons remain thermal.

Take first a hold in the upper half of the gap, where hole capture is negligible. Then
\begin{equation}
\frac{df}{dt}=c_n n(1-f)-c_n n_1 f
=-c_n(n+n_1)\,(f-f_{\rm eq}),\qquad f_{\rm eq}=\frac{n}{n+n_1}.
\label{rate}
\end{equation}
The last expression is the Fermi function again, because $n_1/n=e^{(E-E_F)/\theta}$. Inversion leaves the relevant traps full, so $f=1$ at the start of the hold and
\begin{equation}
f=f_{\rm eq}+(1-f_{\rm eq})\,e^{-c_n(n+n_1)t}.
\label{occupation}
\end{equation}

Two facts follow. First, the end point is the Fermi function at the surface Fermi level, not an empty trap. Traps several $\theta$ below $E_F$ stay nearly full, those well above are nearly empty, and the change takes place over a few $\theta$. Second, the relaxation rate is never less than $c_n n$, whatever the trap energy. Deep traps emit very slowly, but they already start close to their final occupation. The whole distribution therefore settles once $t$ is several times $1/(c_n n)$.

The balance is clearest for a trap at $E=E_F$, where $n_1=n$. With $\tau=c_n n t$,
\begin{equation}
f=\tfrac12\left(1+e^{-2\tau}\right),\qquad
\frac{\text{capture}}{\text{emission}}=\frac{c_n n(1-f)}{c_n n f}
=\frac{1-e^{-2\tau}}{1+e^{-2\tau}}=\tanh\tau .
\label{balance}
\end{equation}
At first there is emission and no recapture, since the trap is full. Each emission creates a vacancy that can recapture. The ratio rises to one, and each flow tends to $c_n n/2$, not to zero. What is pinned is the average occupation; individual traps keep exchanging electrons with the channel.

\section*{From one trap to the pumped charge}

The number emptied during the hold is $D\int(1-f)\,dE$. From (\ref{occupation}), $1-f=(1-f_{\rm eq})(1-e^{-c_n(n+n_1)t})$. Put $x=n_1/n$, so that $dE=\theta\,dx/x$ and $1-f_{\rm eq}=x/(1+x)$. The factors of $x$ cancel. Let $X$ be the value of $x$ at the conduction-band edge; the lower limit may be set to zero because deep traps contribute almost nothing. With $y=1+x$,
\begin{align}
N_{\rm emptied}
&=D\theta\int_0^X\frac{1-e^{-(1+x)\tau}}{1+x}\,dx
=D\theta\int_1^{1+X}\frac{1-e^{-y\tau}}{y}\,dy \nonumber\\
&=D\theta\left[\ln(1+X)-E_1(\tau)+E_1\big((1+X)\tau\big)\right],
\end{align}
where $E_1(\tau)=\int_\tau^\infty (e^{-s}/s)\,ds=\int_1^\infty (e^{-y\tau}/y)\,dy$ is the exponential integral.

Before emission the counted number is $D(E_c-E_{\rm low})$, and $E_c=E_F+\theta\ln X$ by the definition of $X$. For $X\gg1$, $\ln(1+X)$ cancels $\ln X$. For $X\tau\gg1$ the last $E_1$ vanishes: the traps nearest the band edge have already settled. What remains is
\begin{equation}
N(t)=D\left[E_F+\theta E_1(\tau)-E_{\rm low}\right],\qquad \tau=c_n n t .
\label{law}
\end{equation}
The traps behave as if filled up to a boundary $E_F+\theta E_1(\tau)$, which sinks towards $E_F$ and stops there. Because $dE_1/d\tau=-e^{-\tau}/\tau$,
\begin{equation}
\frac{dN}{d\ln t}=-D\theta\,e^{-\tau}.
\label{slope}
\end{equation}
The factor $e^{-\tau}$ is the effect of recapture on the logarithmic slope.

For short holds, $E_1(\tau)=-\gamma-\ln\tau+O(\tau)$, with $\gamma=0.577\ldots$ Euler's constant, so $N$ falls by $D\theta\ln10$ per decade of time. For long holds $E_1(\tau)\simeq e^{-\tau}/\tau$, and $N$ approaches $N_\infty=D(E_F-E_{\rm low})$. The short-hold line meets this plateau when $\ln\tau+\gamma=0$, at the knee time
\begin{equation}
t_k=\frac{e^{-\gamma}}{c_n n}.
\end{equation}
The boundary reached on the plateau is $E_F$, whatever the value of $c_n$. Capture coefficients enter the plateau height only through $E_{\rm low}$, which the rising edge sets. The knee time contains $c_n n$.

\section*{What happens if recapture is removed}

Delete the capture term from (\ref{rate}) during the hold, leaving everything else unchanged. Then $f=e^{-c_n n_1t}=e^{-x\tau}$, and with $s=x\tau$ the emptied number is
\begin{equation}
D\theta\int_0^{X\tau}\frac{1-e^{-s}}{s}\,ds
=D\theta\left[\ln(X\tau)+\gamma+E_1(X\tau)\right].
\end{equation}
The equality is checked by differentiating with respect to $S=X\tau$: both sides give $(1-e^{-S})/S$. Both also vanish as $S\to0$, by the small-argument form of $E_1$. Subtracting from $D(E_c-E_{\rm low})$ and dropping $E_1(X\tau)$ gives
\begin{equation}
N_{\rm no\ recapture}=D\left[E_F-E_{\rm low}-\theta(\ln\tau+\gamma)\right].
\label{norecapture}
\end{equation}
Here $E_F$ is only a reference: $\theta\ln\tau$ contains $\theta\ln n=E_F+\theta\ln n_i$, which cancels it. The boundary sinks past the Fermi level without noticing it. This is the short-hold line of (\ref{law}) continued to longer times, as long as hole exchange stays negligible. For the device below that is so up to about 1 ms; much later, traps near midgap also emit holes and $N$ falls faster still. Within this model, recapture is what separates the plateau from a continuing fall.

\section*{Numbers for a silicon transistor}

Take a Si/SiO$_2$ device at 300 K, $\theta=0.02585$ eV, with a 10 nm oxide and $10^{17}$ cm$^{-3}$ doping. Let $D=2\times10^{10}$ eV$^{-1}$cm$^{-2}$, $n_i=10^{10}$ cm$^{-3}$, $c_n=10^{-8}$ cm$^3$/s and $c_p=5\times10^{-9}$ cm$^3$/s for holes. The intermediate gate level, 1.022 V above flat band, puts $E_F$ 0.20 eV above midgap. Then
\begin{align}
n&=10^{10}e^{0.20/0.02585}=2.29\times10^{13}\ {\rm cm^{-3}},\\
c_n n&=2.29\times10^5\ {\rm s^{-1}},\qquad
t_k=0.561\times4.37\ \mu{\rm s}=2.45\ \mu{\rm s}.
\end{align}

To check the law, the trap occupations were followed through a complete pulse with 10 ns edges and both carriers, and the captured holes were counted. The rising edge gave $E_{\rm low}=-0.381$ eV, so (\ref{law}) predicts
\begin{equation}
N_\infty=2\times10^{10}\,(0.20+0.381)=1.16\times10^{10}\ {\rm cm^{-2}},
\end{equation}
or 1.86 nC/cm$^2$. In the table, $N$ is in $10^{10}$ cm$^{-2}$; the third and fourth columns are pulse counts with and without recapture during the hold.

\begin{center}
\begin{tabular}{ccccc}
$t$ ($\mu$s) & law (\ref{law}) & count & no recapture & capture/emission\\
0.3 & 1.275 & 1.273 & 1.270 & 0.069\\
1 & 1.220 & 1.220 & 1.209 & 0.226\\
3 & 1.182 & 1.182 & 1.152 & 0.596\\
10 & 1.164 & 1.164 & 1.090 & 0.980\\
30 & 1.163 & 1.162 & 1.033 & 1.000\\
100 & 1.163 & 1.162 & 0.971 & 1.000
\end{tabular}
\end{center}

The last column is for a trap at $E_F$ and follows $\tanh\tau$. At 10 $\mu$s recapture returns 98\% of what such a trap emits, and $N$ has nearly stopped. Without recapture, $N$ falls by $0.119\times10^{10}$ cm$^{-2}$ between 10 and 100 $\mu$s, which is $D\theta\ln10$. At $\tau=1$ the counted slope is $-0.367\,D\theta$, against $-e^{-1}D\theta=-0.368\,D\theta$ from (\ref{slope}).

The largest difference between count and law is $0.030\,D\theta$. The finite edges are large enough to account for it: if both 10 ns edges acted fully as extra emission time, the logarithmic fall at 0.3 $\mu$s would shift by about $\ln(1+20/300)=0.065$ in units of $D\theta$.

The Fermi level can be read back as $N_\infty/D+E_{\rm low}$. For holds at 0.10, 0.15 and 0.20 eV this gives 0.1000, 0.1500 and 0.1998 eV. With $E_F$ kept at 0.20 eV, $c_n$ ten times smaller and the hold ten times longer, it gives 0.2000 eV. Here $E_{\rm low}$ is taken from each run, and $D$ is uniform and known. With both given, the level read from the plateau follows the surface Fermi level and not the capture speed. Lowering $E_F$ from 0.20 to 0.10 eV does, however, lengthen the required hold by $e^{0.10/0.02585}\approx48$.

\section*{When the plateau does not read the Fermi level}

In the lower half of the gap, holes also act during the hold. With hole capture coefficient $c_p$ and $p_1=n_i^2/n_1$, the relaxation rate becomes
\begin{equation}
R=c_n(n+n_1)+c_p(p+p_1),
\end{equation}
while the end point remains $f_{\rm eq}$, since both bands share one Fermi level. The net flow from a trap to the conduction band is
\begin{equation}
c_n n_1f-c_n n(1-f)=c_n(n+n_1)(f-f_{\rm eq}).
\end{equation}
With $f-f_{\rm eq}=(1-f_{\rm eq})e^{-Rt}$, integration over a long hold gives the number returned per trap:
\begin{equation}
\frac{c_n(n+n_1)(1-f_{\rm eq})}{R}=\frac{c_n n_1}{R}
=\frac{n_1}{n+n_1+(c_p/c_n)(p+p_1)} .
\end{equation}
The rest of the lost electrons recombine with holes, and those events count as pumped charge. Suppose that one of $n$ and $(c_p/c_n)p$ is much larger than the other. The term in $p_1$ can then be dropped. If $n$ is the larger, $(c_p/c_n)p_1$ reaches $n$ only where $n_1=(c_p/c_n)p\ll n$. If $(c_p/c_n)p$ is the larger, $p_1$ reaches $p$ only where $n_1=n\ll(c_p/c_n)p$. Either way the numerator is already negligible there. Where the two are comparable, near midgap, the result below is only approximate: it lies too low by up to $\theta(1-\ln2)\approx8$ meV, reached when they are equal. Put $b=n+(c_p/c_n)p$ and use $dE=\theta\,dn_1/n_1$. The number returned is then $D\theta\ln(1+n_1(E_c)/b)\simeq D[E_c-\theta\ln(b/n_i)]$. Hence
\begin{equation}
N_\infty=D(E_b-E_{\rm low}),\qquad
E_b=\theta\ln\frac{n+(c_p/c_n)p}{n_i}.
\label{boundary}
\end{equation}

When $c_pp\ll c_nn$, $E_b=E_F$. In the example at 0.20 eV, $p=4.4\times10^6$ cm$^{-3}$ and the ratio $c_pp/(c_nn)$ is about $10^{-7}$. Well below midgap, instead, $E_b\simeq-E_F+\theta\ln(c_p/c_n)$. For $E_F=-0.15$ eV this is $0.15-0.018=0.132$ eV, and the pulse count also gives 0.132 eV. The traps do reach the Fermi function at $-0.15$ eV, but the pumped charge reports a boundary near its mirror image. A plateau alone therefore does not prove that the charge reads $E_F$; the hold must also lie where electron capture dominates.

\section*{The model beside a real device}

The parameters are rough values for a thermally oxidised silicon transistor, and real interfaces break several assumptions. The trap density usually rises towards the band edges. The plateau then measures an integral of $D(E)$ up to about $E_F$, and turning it into an energy requires the profile of $D$. The capture coefficient also varies with trap energy. This leaves the end point $f_{\rm eq}$ unchanged, but the $E_1$ form, the early slope and the knee time hold only for constant $c_n$. The surface potential varies laterally. A Gaussian spread of 30 meV, a rough figure, changes the local knee time by a factor 3.2 per standard deviation. It leaves the average plateau in place for uniform $D$, but at 10 $\mu$s raises the mean boundary above $E_F$ from 0.9 to 4.4 meV. Confinement in a triangular well reduces the electron sheet density to 0.38 of its classical value. If capture scales with that density, the knee comes about 2.6 times later, while detailed balance keeps the end point. Warming by 10 K at fixed band bending multiplies $n$ by 2.1 for a fixed gap, or by about 2.3 with the measured temperature dependence of $n_i$, and for fixed $c_n$ shortens the knee time by the same factor. The knee is thus a much less secure number than the plateau.

Traps inside the oxide leave a residual slope. Their capture rate falls with depth as $e^{-z/\lambda}$, so each decade of time reaches $\lambda\ln10$ deeper. The traps concerned lie between the surface Fermi levels at the high and intermediate gate levels. These are 0.36 eV apart for classical carriers, and about 0.43 eV apart once degeneracy and confinement at the high level are included. If all traps in the wider window took part, $\lambda=0.086$ nm and a rough density of $10^{16}$ eV$^{-1}$cm$^{-3}$ would give a drift of about 0.7\% of the plateau per decade, in proportion to that density. This is an upper estimate: the short high level fills oxide traps only to a limited depth, and those nearest the band edge, which emit fastest, are soon emptied to that depth. A measured plateau may therefore be slightly tilted.

The channel must also carry the emitted electrons away, or $n$ will not stay fixed. For uniform generation $G$ per area, diffusion coefficient $D_n$ and both ends of a channel of length $L$ held at equilibrium, the excess is $Gz(L-z)/(2D_n)$ at position $z$, with mean $GL^2/(12D_n)$. For 1 $\mu$m and a mobility of 500 cm$^2$/Vs this is 2.4\% of the classical channel charge at 0.3 $\mu$s, or about 7\% of the charge reduced by confinement if capture is reduced with it. The square of $L$ makes it more than twice the channel charge at 10 $\mu$m, so the early part of the curve then needs a transport calculation. The feedback of trap charge on the surface potential over the scan is only 0.4 mV. The charge that the traps gain between flat band and the hold is larger. It was left out of the gate relation; at the same gate voltage it lowers $E_F$ by about 4 meV and makes the knee about 18\% later.

During the hold $n/N_c=8.4\times10^{-7}$, far from degeneracy. At the high and low levels the surface Fermi level lies within about $\theta$ of a band edge, so nondegenerate statistics are only rough there; those levels serve to fill and empty the traps. At the high level the oxide drop of 1.52 V is below the 3.1 eV barrier, so tunnelling electrons must cross the full 10 nm. The barrier is nowhere lower than about 1.6 eV, which makes the tunnelling exponent at least $(10/0.086)\sqrt{1.6/3.1}\approx 83$. Tunnelling through the ideal oxide remains negligible.

\section*{Table of computed values}
\begin{verbatim}
temperature 300 K, theta 0.02585 eV
oxide 10 nm, doping 1.0e+17 cm^-3
n_i 1.0e+10 cm^-3, gap 1.12 eV
trap density D 2.0e+10 eV^-1 cm^-2
c_n 1.0e-08, c_p 5.0e-09 cm^3/s
gate above flat band: low -1.0, high 2.5 V
intermediate gate above flat band 1.022 V
each edge 10 ns, low/high holds 500 ns
E_F in hold 0.20 eV above midgap, psi 0.617 eV
n in hold 2.290e+13 cm^-3, p in hold 4.37e+06 cm^-3
c_n*n 2.290e+05 1/s, inverse 4.37 us
knee time 2.45 us
E_low -0.381 eV from midgap
hold us | N sim | N law | N no recapture (1e10 cm^-2) | cap/emis at E_F
   0.3 | 1.2732 | 1.2747 | 1.2699 | 0.069
   1.0 | 1.2195 | 1.2202 | 1.2086 | 0.226
   3.0 | 1.1819 | 1.1824 | 1.1521 | 0.596
  10.0 | 1.1639 | 1.1643 | 1.0899 | 0.980
  30.0 | 1.1622 | 1.1626 | 1.0331 | 1.000
 100.0 | 1.1622 | 1.1626 | 0.9709 | 1.000
largest deviation, recapture on 0.0301 theta*D
largest deviation, recapture off 0.0255 theta*D
early fall per decade 1.191e+09 cm^-2
slope dN/dln t at tau=1: -0.3670 theta*D, law -0.3679
plateau 1.1622e+10 cm^-2 = 1.862 nC/cm^2
E_F 0.10 eV: N 9.6272e+09 cm^-2, read 0.1000 eV
E_F 0.15 eV: N 1.0626e+10 cm^-2, read 0.1500 eV
E_F 0.20 eV: N 1.1622e+10 cm^-2, read 0.1998 eV
c_n ten times smaller: level read 0.2000 eV
lower half: E_F -0.15 eV, read 0.1321, law 0.1321 eV
Neglected effects (rough inputs)
potential spread 30 meV: knee factor 3.19
excess over plateau at 10 us: uniform 0.85, spread 4.43 meV
trap-charge feedback over scan 0.39 mV
channel 1 um, mobility 500 cm^2/Vs
excess channel charge at 0.3 us 2.37 %
silicon surface field 0.135 MV/cm
quantum/classical sheet density 0.379
n in cm^-3 divided by N_c in m^-3: 8.4e-13
border traps 1e+16 eV^-1 cm^-3, decay length 0.086 nm
border-trap drift per decade if all traps in the classical window act 7.14e+07 cm^-2, 0.61 % of plateau
oxide field at high level 1.52 MV/cm
Fowler-Nordheim exponent (triangular barrier, not reached here) 159
10 K warmer at fixed psi: n times 2.07
\end{verbatim}
